# Relaxation of twofold and threefold island shapes by edge diffusion: verification in Python

```python
"""
Result under test: a nearly circular island edge r = R + eps*cos(n*theta),
relaxing by isotropic edge diffusion, has the decay rate
    rate_n = B n^2 (n^2 - 1) / R^4,   B = D_e c_e Omega^2 gamma / (kT),
so that the threefold mode decays six times faster than the twofold mode.
D_e: edge diffusivity; c_e: mobile edge atoms per length (straight edge);
Omega: area per atom; gamma: line tension; kT: thermal energy.
Tests use R = 1 and B = 1; the worked example uses eV, angstrom, K and s.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def angle_grid(size):
    return 2 * np.pi * np.arange(size) / size


def derivative(f):
    """Spectral derivative of a periodic function on an odd grid."""
    k = np.fft.fftfreq(len(f), 1 / len(f))
    return np.fft.ifft(1j * k * np.fft.fft(f)).real


def geometry(radius):
    """Curvature and ds/dtheta from the Cartesian curve."""
    theta = angle_grid(len(radius))
    x, y = radius * np.cos(theta), radius * np.sin(theta)
    dx, dy = derivative(x), derivative(y)
    ds = np.hypot(dx, dy)
    curvature = (dx * derivative(dy) - dy * derivative(dx)) / ds**3
    return curvature, ds


def normal_velocity(radius, q=0.0):
    """Second arc derivative of curvature, or of exp(q*curvature)/q."""
    curvature, ds = geometry(radius)
    drive = curvature if q == 0 else np.exp(q * curvature) / q
    return derivative(derivative(drive) / ds) / ds


def perimeter(radius):
    return 2 * np.pi * np.mean(geometry(radius)[1])


def mode_amplitude(f, n):
    return 2 * np.mean(f * np.cos(n * angle_grid(len(f))))


def rate_formula(n):
    return n**2 * (n**2 - 1)


# ---- Chemical potential: length gained per area added is the curvature
theta = angle_grid(129)
shape = 1 + 0.1 * np.cos(2 * theta) + 0.05 * np.sin(3 * theta)
bump = np.exp(2 * np.cos(theta - 0.7))
step = 1e-4
length_change = (perimeter(shape + step * bump)
                 - perimeter(shape - step * bump)) / (2 * step)
curvature_integral = 2 * np.pi * np.mean(geometry(shape)[0] * bump * shape)
assert abs(length_change / curvature_integral - 1) < 1e-5

# ---- Linear curvature and decay rates from the Cartesian geometry
theta = angle_grid(65)
small = 1e-4
measured_rate = {}
for n in range(1, 6):
    ripple = 1 + small * np.cos(n * theta)
    curvature_gain = mode_amplitude(geometry(ripple)[0], n) / small
    assert abs(curvature_gain - (n**2 - 1)) < 1e-3
    measured_rate[n] = -mode_amplitude(normal_velocity(ripple), n) / small
    assert abs(measured_rate[n] - rate_formula(n)) < 1e-4 * max(
        10, rate_formula(n))
assert abs(measured_rate[3] / measured_rate[2] - 6) < 1e-3


# ---- Nonlinear evolution: time for a mode to fall to 1/e
def lifetime_nonlinear(n, amplitude):
    grid = angle_grid(49)
    start = 1 + amplitude * np.cos(n * grid)

    def flow(t, radius):
        return normal_velocity(radius) * geometry(radius)[1] / radius

    run = solve_ivp(flow, (0, 1.5 / rate_formula(n)), start, method="BDF",
                    rtol=1e-7, atol=1e-10, dense_output=True)
    assert run.success
    end = run.y[:, -1]
    assert abs(np.mean(end**2) / np.mean(start**2) - 1) < 1e-5
    assert perimeter(end) < perimeter(start)
    target = mode_amplitude(start, n) / np.e
    return brentq(lambda t: mode_amplitude(run.sol(t), n) - target,
                  0, run.t[-1])


for n in (2, 3):
    assert abs(lifetime_nonlinear(n, 1e-3) * rate_formula(n) - 1) < 2e-3

# ---- Excess length of a ripple at fixed area
for n in (2, 3):
    eps = 0.01
    ripple = np.sqrt(1 - eps**2 / 2) + eps * np.cos(n * theta)
    excess = perimeter(ripple) - 2 * np.pi
    assert abs(excess / (np.pi * (n**2 - 1) * eps**2 / 2) - 1) < 5e-3

# ---- Terrace exchange: edge gradient of a diffusing ripple is n/R
# Laplace equation in u = ln(r/R), discretized, zero far away.
du, points = 0.01, 800
for n in (2, 3):
    matrix = (np.diag(np.full(points, -2 / du**2 - n**2))
              + np.diag(np.full(points - 1, 1 / du**2), 1)
              + np.diag(np.full(points - 1, 1 / du**2), -1))
    source = np.zeros(points)
    source[0] = -1 / du**2
    field = np.linalg.solve(matrix, source)
    gradient = (3 - 4 * field[0] + field[1]) / (2 * du)
    assert abs(gradient / n - 1) < 2e-3

# ---- Diffusivities from lattice hops (unit spacing, unit rate per bond)
wave = 1e-2
chain = 2 * (1 - np.cos(wave)) / wave**2
bond_angles = np.arange(6) * np.pi / 3 + 0.2
triangular = np.sum(1 - np.cos(wave * np.cos(bond_angles))) / wave**2
assert abs(chain - 1) < 1e-4 and abs(triangular - 1.5) < 1e-4

# ---- Sixfold anisotropy, described by the support function h(phi)
phi = angle_grid(129)
D = np.array([derivative(row) for row in np.eye(129)]).T


def tension(angle, alpha):
    return 1 - alpha / 35 * np.cos(6 * angle)


def stiffness(alpha):
    return 1 + alpha * np.cos(6 * phi)


def rate_matrix(alpha):
    inverse = np.diag(1 / stiffness(alpha))
    return inverse @ D @ inverse @ D @ inverse @ (np.eye(129) + D @ D)


def anisotropic_rates(alpha):
    values = np.linalg.eigvals(rate_matrix(alpha))
    values = values[np.argsort(values.real)]
    assert np.max(np.abs(values[:3])) < 1e-3
    assert np.max(np.abs(values[3:7].imag)) < 1e-3
    return values[3:7].real


def support_velocity(h, alpha):
    rho = h + derivative(derivative(h))
    return derivative(derivative(stiffness(alpha) / rho) / rho) / rho


def polygon_energy(alpha, shift):
    """Sum of tension times length over the sides of a fine polygon."""
    p = angle_grid(6000)
    h = 1 + 0.05 * np.cos(2 * p) + shift * (0.3 + np.cos(6 * p))
    dh = -0.1 * np.sin(2 * p) - 6 * shift * np.sin(6 * p)
    x = h * np.cos(p) - dh * np.sin(p)
    y = h * np.sin(p) + dh * np.cos(p)
    dx, dy = np.roll(x, -1) - x, np.roll(y, -1) - y
    return np.sum(tension(np.arctan2(dy, dx) - np.pi / 2, alpha)
                  * np.hypot(dx, dy))


alpha = 0.5
energy_slope = (polygon_energy(alpha, 1e-3)
                - polygon_energy(alpha, -1e-3)) / 2e-3
stiffness_integral = 2 * np.pi * np.mean(
    stiffness(alpha) * (0.3 + np.cos(6 * phi)))
assert abs(energy_slope / stiffness_integral - 1) < 1e-3

trial = np.cos(3 * phi) + 0.5 * np.sin(2 * phi)
wulff = tension(phi, alpha)
response = (support_velocity(wulff + 1e-4 * trial, alpha)
            - support_velocity(wulff - 1e-4 * trial, alpha)) / 2e-4
predicted = -rate_matrix(alpha) @ trial
assert np.max(np.abs(response - predicted)) < 1e-3 * np.max(np.abs(predicted))

assert np.allclose(anisotropic_rates(0.0), [12, 12, 72, 72], atol=1e-3)
weak = 0.002
weak_rates = anisotropic_rates(weak)
assert np.max(np.abs(weak_rates[:2] / 12 - 1)) < 0.05 * weak
assert abs(weak_rates[2] / 72 - (1 - weak / 2)) < 0.05 * weak
assert abs(weak_rates[3] / 72 - (1 + weak / 2)) < 0.05 * weak
strong_rates = anisotropic_rates(alpha)
assert abs(strong_rates[0] / strong_rates[1] - 1) < 1e-3

# ---- Worked example: rough values in the regime of Ag on Ag(111)
temperature = 300.0        # K
R = 200.0                  # angstrom
amplitude = 20.0           # angstrom
spacing = 2.9              # angstrom
gamma = 0.07               # eV/angstrom
attempt = 1e13             # 1/s
edge_barrier = 0.60        # eV, kink release plus edge hop
terrace_barrier = 0.80     # eV, adatom formation plus terrace hop
kink_energy = 0.10         # eV
kT = constants.k * temperature / constants.e
omega = np.sqrt(3) / 2 * spacing**2
edge_transport = chain * spacing * attempt * np.exp(-edge_barrier / kT)
B = edge_transport * omega**2 * gamma / kT
tau = {n: R**4 / (B * rate_formula(n)) for n in (2, 3)}

# Exponential edge density instead of its linear form
q = omega * gamma / (R * kT)
density_factor = np.exp(q)
for n in (2, 3):
    ripple = 1 + small * np.cos(n * theta)
    full_rate = -mode_amplitude(normal_velocity(ripple, q), n) / small
    assert abs(full_rate / (rate_formula(n) * density_factor) - 1) < 1e-3

# Finite amplitude
finite = {n: lifetime_nonlinear(n, amplitude / R) for n in (2, 3)}
finite_change = {n: finite[n] * rate_formula(n) - 1 for n in (2, 3)}

# Terrace exchange on both sides of the edge
terrace_transport = (triangular * spacing**2 / omega * attempt
                     * np.exp(-terrace_barrier / kT))
B_terrace = terrace_transport * omega**2 * gamma / kT
extra = {n: 2 * B_terrace * n * (n**2 - 1) / R**3 * tau[n] for n in (2, 3)}
ratio_with_terrace = 6 * (1 + extra[3]) / (1 + extra[2])

# Thermal shape noise and kink spacing
noise = {n: np.sqrt(kT * R / (np.pi * gamma * (n**2 - 1))) for n in (2, 3)}
kink_spacing = spacing * (1 + np.exp(kink_energy / kT) / 2)
weight_sum = kink_sum = 0.0
for kinks in itertools.product((-1, 0, 1), repeat=6):
    count = sum(abs(k) for k in kinks)
    weight = np.exp(-count * kink_energy / kT)
    weight_sum += weight
    kink_sum += weight * count
assert abs(6 * spacing * weight_sum / kink_sum / kink_spacing - 1) < 1e-9

print("TESTED RATES in units of B/R^4")
for n in range(1, 6):
    print(f"mode n={n}, from geometry: {abs(measured_rate[n]):.2f}")
print(f"rate ratio n=3 to n=2: {measured_rate[3] / measured_rate[2]:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"temperature: {temperature:.0f} K")
print(f"mean radius: {R:.0f} angstrom = {R / 10:.0f} nm")
print(f"initial amplitude: {amplitude:.0f} angstrom")
print(f"atomic spacing: {spacing:.1f} angstrom")
print(f"line tension: {gamma:.2f} eV/angstrom")
print(f"attempt rate: {attempt:.0e} 1/s")
print(f"edge transport barrier: {edge_barrier:.2f} eV")
print(f"terrace transport barrier: {terrace_barrier:.2f} eV")
print(f"kink energy: {kink_energy:.2f} eV")
print("EXAMPLE RESULTS")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"area per atom: {omega:.3f} angstrom^2")
print(f"atoms in island: {np.pi * R**2 / omega:.0f}")
print(f"edge transport D_e c_e: {edge_transport:.4g} angstrom/s")
print(f"B: {B:.4g} angstrom^4/s = {B / 1e4:.4g} nm^4/s")
print(f"twofold lifetime: {tau[2]:.1f} s = {tau[2] / 60:.2f} min")
print(f"threefold lifetime: {tau[3]:.1f} s = {tau[3] / 60:.2f} min")
print("amplitudes after one threefold lifetime:")
print(f"  twofold: {amplitude * np.exp(-tau[3] / tau[2]):.2f} angstrom")
print(f"  threefold: {amplitude * np.exp(-1):.2f} angstrom")
print("NEGLECTED EFFECTS")
print(f"mean edge potential over kT: {q:.4f}")
print(f"common rate factor, full density: {density_factor:.4f}")
for n in (2, 3):
    print(f"finite amplitude, lifetime n={n}: {100 * finite_change[n]:+.2f} %")
print(f"finite-amplitude lifetime ratio: {finite[2] / finite[3]:.3f}")
print(f"terrace transport D_t c_t: {terrace_transport:.4g} 1/s")
for n in (2, 3):
    print(f"terrace exchange, added rate n={n}: {100 * extra[n]:.2f} %")
print(f"rate ratio with terrace exchange: {ratio_with_terrace:.3f}")
for n in (2, 3):
    print(f"thermal rms amplitude n={n}: {noise[n]:.2f} angstrom")
print(f"kink spacing, close-packed edge: {kink_spacing:.1f} angstrom")
print(f"radius over kink spacing: {R / kink_spacing:.2f}")
print(f"trial stiffness anisotropy alpha: {alpha:.2f}")
print(f"its tension variation: +/-{100 * alpha / 35:.2f} %")
print(f"anisotropic twofold rate: {strong_rates[0]:.2f} B/R^4")
print(f"anisotropic threefold rates: {strong_rates[2]:.2f}, "
      f"{strong_rates[3]:.2f} B/R^4")
print(f"anisotropic ratios: {strong_rates[2] / strong_rates[0]:.2f}, "
      f"{strong_rates[3] / strong_rates[0]:.2f}")
print(f"lifetime factor per 0.05 eV barrier: {np.exp(0.05 / kT):.2f}")
print("checks complete")
```

Printed output:

```
TESTED RATES in units of B/R^4
mode n=1, from geometry: 0.00
mode n=2, from geometry: 12.00
mode n=3, from geometry: 72.00
mode n=4, from geometry: 240.00
mode n=5, from geometry: 600.00
rate ratio n=3 to n=2: 6.0000
EXAMPLE INPUTS (rough)
temperature: 300 K
mean radius: 200 angstrom = 20 nm
initial amplitude: 20 angstrom
atomic spacing: 2.9 angstrom
line tension: 0.07 eV/angstrom
attempt rate: 1e+13 1/s
edge transport barrier: 0.60 eV
terrace transport barrier: 0.80 eV
kink energy: 0.10 eV
EXAMPLE RESULTS
thermal energy kT: 0.02585 eV
area per atom: 7.283 angstrom^2
atoms in island: 17254
edge transport D_e c_e: 2415 angstrom/s
B: 3.468e+05 angstrom^4/s = 34.68 nm^4/s
twofold lifetime: 384.5 s = 6.41 min
threefold lifetime: 64.1 s = 1.07 min
amplitudes after one threefold lifetime:
  twofold: 16.93 angstrom
  threefold: 7.36 angstrom
NEGLECTED EFFECTS
mean edge potential over kT: 0.0986
common rate factor, full density: 1.1036
finite amplitude, lifetime n=2: +1.70 %
finite amplitude, lifetime n=3: +3.33 %
finite-amplitude lifetime ratio: 5.906
terrace transport D_t c_t: 0.6297 1/s
terrace exchange, added rate n=2: 5.22 %
terrace exchange, added rate n=3: 3.48 %
rate ratio with terrace exchange: 5.901
thermal rms amplitude n=2: 2.80 angstrom
thermal rms amplitude n=3: 1.71 angstrom
kink spacing, close-packed edge: 72.3 angstrom
radius over kink spacing: 2.77
trial stiffness anisotropy alpha: 0.50
its tension variation: +/-1.43 %
anisotropic twofold rate: 11.99 B/R^4
anisotropic threefold rates: 57.96, 95.20 B/R^4
anisotropic ratios: 4.83, 7.94
lifetime factor per 0.05 eV barrier: 6.92
checks complete
```
